# Finite-size correction for vertical transitions from a relaxed charged defect

## The situation

A defect in a gate oxide has trapped a hole. It carries charge \(+1\), and the ions around it have moved to screen that charge. An electron now arrives from the silicon. The electronic clouds of the oxide follow at once, while the ions stay where they were. Suppose the energy of this vertical transition is computed in a periodic supercell, where the defect interacts with its own images.

The final state is neutral, so one might expect it to need no electrostatic correction. But the frozen ions still hold the polarisation that belonged to the hole, and that polarisation carries charge. It too is repeated in every cell. The task is to find the energy of these spurious interactions when part of the screening follows the transition and part does not.

## Conventions and assumptions

Charges are in units of \(e\), energies in eV, lengths in nm, and \(k=e^2/(4\pi\varepsilon_{\rm vac})=1.43996\) eV nm. The field \(\mathbf F\) is the force on a unit positive charge, so \(\nabla\cdot\mathbf F=4\pi k\,\rho_{\rm total}\).

The defect has charge \(q\), with ions relaxed to the geometry \(R_q\). It goes to \(q'=q+\Delta q\) at fixed \(R_q\). The dielectric constant is \(\epsilon_\infty\) with clamped ions and \(\epsilon_0\) with relaxed ions. Corrections are added to the cell energy:

\[
E_{\rm isolated}=E_{\rm cell}+E_{\rm cor}.
\]

The cell is a cube of side \(L\) and volume \(V=L^3\), with a uniform compensating background. The average potential is set to zero, and the energy of the exchanged electron must use the same reference. The host is isotropic, the defect charge is localised, and the long-range response is linear. The cell and the isolated defect are each relaxed under their own boundary conditions.

The ions next to the defect may move strongly. The potential of distant images is uniform over the defect region to leading order, so it couples to the total charge there and not to the details.

## A charge and its images

For a charge \(q\) in a medium of constant \(\epsilon\), the energy per cell is half the charge times the potential at its site. The background adds nothing because the average potential is zero. Apart from the charge's own potential, which the isolated system has too, the images and the background give \(-\alpha kq/(\epsilon L)\). Hence

\[
E_{\rm cell}-E_{\rm isolated}=-\frac{\alpha kq^2}{2\epsilon L}=-\frac{Cq^2}{\epsilon},\qquad C=\frac{\alpha k}{2L}.
\]

To find \(\alpha\), take \(L=1\) and write each point charge as a Gaussian \((\eta^3/\pi^{3/2})e^{-\eta^2r^2}\) plus the difference between point and Gaussian. The Gaussians are summed in Fourier space. The differences have potential \(\mathrm{erfc}(\eta r)/r\) and are summed in real space. Two subtractions remain: the central Gaussian's own potential, \(2\eta/\sqrt\pi\), and the average of the short-range part, \(\int \mathrm{erfc}(\eta r)\,r^{-1}d^3r=\pi/\eta^2\). Thus

\[
-\alpha=\sum_{R\ne0}\frac{\mathrm{erfc}(\eta R)}{R}+4\pi\sum_{G\neq0}\frac{e^{-G^2/4\eta^2}}{G^2}-\frac{2\eta}{\sqrt\pi}-\frac{\pi}{\eta^2},
\]

which gives \(\alpha=2.8373\).

A spherical charge of finite size has Fourier components \(\rho_G=q(1-G^2\langle r^2\rangle/6+\dots)\). The energy contains

\[
\frac{|\rho_G|^2}{G^2}=\frac{q^2}{G^2}-\frac{q^2\langle r^2\rangle}{3}+\dots
\]

The first term gives the \(1/L\) law. The rest is smooth in \(\mathbf G\), so its sum over all \(\mathbf G\) matches the integral of the isolated case, except that the cell sum omits \(\mathbf G=0\). With the prefactor \(2\pi k/(\epsilon V)\), the omission raises the cell energy by \(2\pi kq^2\langle r^2\rangle/(3\epsilon V)\). Finite size therefore enters at order \(L^{-3}\), and the \(1/L\) term depends on the total charge alone.

## The charge held by the ions

Split the polarisation into an ionic and an electronic part:

\[
\mathbf P=\mathbf P_{\rm ion}+\frac{\epsilon_\infty-1}{4\pi k}\mathbf F .
\]

Here \(\mathbf P_{\rm ion}\) is the polarisation that the ionic displacements produce at zero macroscopic field. It includes the electrons that follow each ion, so it is built from Born effective charges. Insert \(\mathbf P\) into \(\nabla\cdot\mathbf F=4\pi k(\rho-\nabla\cdot\mathbf P)\) and move the electronic term to the left:

\[
\epsilon_\infty\nabla\cdot\mathbf F=4\pi k(\rho+\rho_{\rm pol}),\qquad \rho_{\rm pol}=-\nabla\cdot\mathbf P_{\rm ion}.
\]

When the ions are relaxed, the same field obeys \(\epsilon_0\nabla\cdot\mathbf F=4\pi k\rho\). Dividing the two equations gives \(\rho+\rho_{\rm pol}=\rho\,\epsilon_\infty/\epsilon_0\), so

\[
\rho_{\rm pol}=-\rho\left(1-\frac{\epsilon_\infty}{\epsilon_0}\right),\qquad
q_{\rm pol}=-q\left(1-\frac{\epsilon_\infty}{\epsilon_0}\right).
\]

The divergence of a periodic vector integrates to zero over a cell. The localised charge \(q_{\rm pol}\) is therefore accompanied by a uniform density \(-q_{\rm pol}/V\). For an isolated defect the compensating charge lies at infinity. In both cases \(q_{\rm pol}\) sits at the defect and acts like a fixed charge once the ions are frozen.

## The energy with frozen ions

Knowing the charge is not enough, because the strained lattice also stores energy. Consider one Fourier component and leave out the common factor \(2\pi k/(VG^2)\).

**Electrons.** Let \(\sigma=\rho+\rho_{\rm pol}\) be the charge they screen, and let \(\tau\) be their own polarisation charge, measured from its zero-field value at the given ionic positions. With this choice the zero-field energy is stationary in \(\tau\), so it has no cross term between ions and electrons. The energy is \(|\sigma+\tau|^2+c|\tau|^2\). Its minimum is at \(\tau=-\sigma/(1+c)\), with value

\[
|\sigma|^2\,\frac{c^2+c}{(1+c)^2}=|\sigma|^2\frac{c}{1+c}=\frac{|\sigma|^2}{\epsilon_\infty}.
\]

The last step identifies \(c=1/(\epsilon_\infty-1)\), since the screened charge is \(\sigma+\tau=\sigma c/(1+c)\).

**Ions.** Their elastic energy is quadratic in \(\mathbf P_{\rm ion}\), and for a longitudinal wave \(|\mathbf P_{\rm ion}|^2=|\rho_{\rm pol}|^2/G^2\). The total is

\[
u=\frac{|\rho+\rho_{\rm pol}|^2}{\epsilon_\infty}+\kappa|\rho_{\rm pol}|^2 .
\]

Setting the derivative with respect to \(\rho_{\rm pol}\) to zero gives

\[
\rho_{\rm pol}=-\frac{\rho}{1+\kappa\epsilon_\infty},\qquad
\rho+\rho_{\rm pol}=\frac{\kappa\epsilon_\infty\,\rho}{1+\kappa\epsilon_\infty}.
\]

Substituting back,

\[
u_{\min}=|\rho|^2\,\frac{\kappa^2\epsilon_\infty+\kappa}{(1+\kappa\epsilon_\infty)^2}=|\rho|^2\frac{\kappa}{1+\kappa\epsilon_\infty}.
\]

Full relaxation must give \(|\rho|^2/\epsilon_0\). Then \(\kappa\epsilon_0=1+\kappa\epsilon_\infty\), or \(\kappa=1/(\epsilon_0-\epsilon_\infty)\). With this value \(1+\kappa\epsilon_\infty=\epsilon_0/(\epsilon_0-\epsilon_\infty)\), and the polarisation charge of the previous part returns.

**The transition.** Now freeze \(\rho_{\rm pol}\) and replace \(q\) by \(q'\). The elastic term keeps its initial value,

\[
\kappa q_{\rm pol}^2=\frac{q^2}{\epsilon_0}-\frac{(q+q_{\rm pol})^2}{\epsilon_\infty},
\]

while the electrons screen the new total \(q'+q_{\rm pol}\). Every term is a squared charge times the same sum over \(\mathbf G\). Replacing the isolated integral by the cell sum lowers each by \(C\) times its coefficient, to leading order. The correction of the final state is therefore

\[
\boxed{E_{\rm cor}(q',R_q)=C\left[\frac{q^2}{\epsilon_0}-\frac{(q+q_{\rm pol})^2}{\epsilon_\infty}+\frac{(q'+q_{\rm pol})^2}{\epsilon_\infty}\right]}
\]

The initial state needs \(Cq^2/\epsilon_0\). Subtracting it leaves

\[
\Delta E_{\rm cor}=\frac{C}{\epsilon_\infty}\left[(q'+q_{\rm pol})^2-(q+q_{\rm pol})^2\right]
=\frac{C}{\epsilon_\infty}\left[\Delta q^2+2\Delta q\,(q+q_{\rm pol})\right].
\]

Since \(q+q_{\rm pol}=q\epsilon_\infty/\epsilon_0\),

\[
\boxed{\Delta E_{\rm cor}=C\left[\frac{\Delta q^2}{\epsilon_\infty}+\frac{2q\,\Delta q}{\epsilon_0}\right]}
\]

The added charge interacts with its own images through electronic screening. It interacts with the images of the old charge through static screening, because the ions had time to respond to that charge.

## Limiting cases

If \(q'=q\), the final-state formula returns \(Cq^2/\epsilon_0\). If \(\epsilon_0=\epsilon_\infty\), then \(q_{\rm pol}=0\) and the vertical correction is \(C(q'^2-q^2)/\epsilon_\infty\).

For a neutral final state, use \(q+q_{\rm pol}=q\epsilon_\infty/\epsilon_0\) and \(q_{\rm pol}^2=q^2(1-\epsilon_\infty/\epsilon_0)^2\):

\[
\frac{E_{\rm cor}(0,R_q)}{Cq^2}=\frac1{\epsilon_0}-\frac{\epsilon_\infty}{\epsilon_0^2}+\frac1{\epsilon_\infty}-\frac2{\epsilon_0}+\frac{\epsilon_\infty}{\epsilon_0^2}=\frac1{\epsilon_\infty}-\frac1{\epsilon_0}.
\]

This is positive whenever the ions contribute to screening. It is also the correction to the energy released when the neutral defect relaxes from \(R_q\), because the relaxed neutral state needs none.

For capture by a \(+1\) defect, \(\Delta q=-1\), and the vertical correction is \(C(1/\epsilon_\infty-2/\epsilon_0)\). It vanishes at \(\epsilon_0=2\epsilon_\infty\) and is positive above that ratio. A small correction here is a cancellation between two large terms.

## A second road, valid in other geometries

The result also follows without Fourier components. Let \(x\) denote all ionic displacements, and let the electrons be relaxed at each \(x\). For a linear medium the energy with defect charge \(Q\) is

\[
W(Q,x)=Q^2U_\infty-Q\,g\!\cdot\!x+\tfrac12x\!\cdot\!Kx .
\]

Relaxation at charge \(q\) gives \(x=qK^{-1}g\) and \(W=q^2(U_\infty-\tfrac12g\!\cdot\!K^{-1}g)\equiv q^2U_0\), so \(g\!\cdot\!K^{-1}g=2(U_\infty-U_0)\). At fixed \(x\),

\[
W(q',x)-W(q,x)=(q'^2-q^2)U_\infty-2q\Delta q(U_\infty-U_0).
\]

With \(q'^2-q^2=\Delta q^2+2q\Delta q\), this becomes

\[
W(q',x)-W(q,x)=\Delta q^2\,U_\infty+2q\Delta q\,U_0 .
\]

The cubic cell lowers \(U_\infty\) by \(C/\epsilon_\infty\) and \(U_0\) by \(C/\epsilon_0\), which reproduces the boxed result. For a slab or an interface, the same identity holds with \(U_\infty\) and \(U_0\) evaluated for that geometry.

## Test on a polarisable lattice

The derivation treats the host as a continuum. To test it, a unit-cell-scale model was solved: a simple cubic lattice of spacing 0.35 nm, with one electronic and one ionic dipole per site, and a Gaussian charge at the centre of a cube of sites. All charges and dipoles have Gaussian width 0.0875 nm. The total energy was minimised at charge \(q\), the ionic dipoles were frozen, the charge was changed, and the electronic dipoles were minimised again.

The polarisabilities were set through the response to a uniform field, for \(\epsilon_\infty=2.2\) and \(\epsilon_0=3.9\). The long-wavelength response to the defect charge returned 2.2000 and 3.9000. The ionic charge measured in the same way was \(-0.4359\), equal to the formula at this precision. Bare ionic dipoles, without the electrons that follow them at zero field, would give \(-0.5737\). That number is particular to the model. If the interaction between the two dipoles on one site is absorbed into the polarisabilities, the dielectric constants and the charge \(-0.4359\) stay the same, while the bare value becomes \(-0.33\). Only the dressed charge is fixed by \(\epsilon_\infty\) and \(\epsilon_0\), which is why \(\mathbf P_{\rm ion}\) was defined to include those electrons.

Energies from cells of 2.80 to 5.60 nm were fitted with a constant and terms in \(L^{-1}\), \(L^{-3}\) and \(L^{-5}\). In units of \(C\), the \(L^{-1}\) coefficients, with sign reversed to make them corrections, are:

| Energy | Lattice | Formula |
|---|---|---|
| \(+1\to0\), vertical | −0.0586 | −0.0583 |
| \(+1\to+2\), vertical | 0.9677 | 0.9674 |
| neutral state at \(R_{+1}\) | 0.1980 | 0.1981 |

The test required agreement within 0.002. The lattice has local fields and discrete sites, which the derivation ignores, and they leave the \(1/L\) term unchanged within this accuracy.

## Worked example: a cell of 1.05 nm

The main cell contains \(3^3=27\) sites. Its scale is

\[
C=\frac{2.8373\times1.43996}{2\times1.05}=1.9455\ \text{eV},
\]

and the frozen ionic charge is \(q_{\rm pol}=-(1-2.2/3.9)=-0.4359\).

For capture, \(+1\to0\), the final state needs

\[
1.9455\left[\frac1{3.9}-\frac{0.5641^2}{2.2}+\frac{0.4359^2}{2.2}\right]=0.3855\ \text{eV}.
\]

The initial state needs \(1.9455/3.9=0.4989\) eV. The vertical correction is their difference, \(-0.1134\) eV. For \(+1\to+2\) it is

\[
1.9455\left(\frac1{2.2}+\frac2{3.9}\right)=1.882\ \text{eV}.
\]

Three shortcuts give different numbers:

| Treatment | \(+1\to0\) (eV) | \(+1\to+2\) (eV) |
|---|---|---|
| frozen ionic charge | −0.113 | 1.882 |
| \(\epsilon_0\) for both states | −0.499 | 1.497 |
| \(\epsilon_\infty\) for both states | −0.884 | 2.653 |
| \(\epsilon_0\) initial, \(\epsilon_\infty\) final | −0.499 | 3.038 |

The last line looks natural, but it forgets the charge and the elastic energy that the ions carry into the final state.

The next table gives errors relative to the infinite-cell energy of the lattice model, before and after correction, in eV.

| \(L\) (nm) | \(+1\to0\) raw | corrected | \(+1\to+2\) raw | corrected |
|---|---|---|---|---|
| 1.05 | 0.054 | −0.060 | −1.753 | 0.129 |
| 1.40 | 0.045 | −0.040 | −1.333 | 0.078 |
| 2.10 | 0.043 | −0.014 | −0.914 | 0.027 |
| 2.80 | 0.037 | −0.006 | −0.694 | 0.011 |

For \(+1\to+2\) the correction removes most of the error in every cell. For capture in the smallest cell it does not help: the corrected error is slightly larger than the raw one. The \(1/L\) term is small there because \(\epsilon_0\) is close to \(2\epsilon_\infty\), and the higher-order remainder, of opposite sign, happens to offset about half of it. The raw capture energy therefore changes by only 0.011 eV between 1.05 and 2.10 nm while still being 0.043 eV from its limit. Such a plateau is not convergence.

The remainder for \(+1\to+2\) falls with a power of about 3.1 between 2.80 and 5.60 nm when measured from the limit fitted above. That limit is uncertain by about 0.0001 eV, which matters for so small a remainder: with the limit taken from cells up to 16.8 nm the power is 3.02, close to the expected \(L^{-3}\). In cells near 1 nm the remainder should be found from a series of sizes, after the \(1/L\) term has been removed. An \(L^{-3}\) term alone is not enough there: fitted with a constant to the corrected \(+1\to+2\) errors at 1.05 and 1.40 nm, it misses the limit by 0.04 eV.

## Relation to real oxides

The parameters are rough values typical of amorphous SiO\(_2\), with one site in roughly the volume of a formula unit. The 27-site cell corresponds to 81 atoms. The lattice model contains no chemical energy, so its transition energies are not those of a named defect. What carries over is the \(1/L\) correction. The remainder depends on the defect's shape and on the short-range response of the host, so it must be found anew.

**Dielectric constants.** They should be those of the electronic-structure method used for the cell. In the main cell, raising \(\epsilon_\infty\) by 5% changes either correction by \(-0.042\) eV. Raising \(\epsilon_0\) by 5% changes it by \(+0.048\) eV for \(+1\to0\) and by \(-0.048\) eV for \(+1\to+2\).

**Nearby silicon.** A bulk oxide cell omits the interface. Let the defect lie at distance \(z\) from a silicon half-space with \(\epsilon_{\rm Si}=11.7\). At an interface point a distance \(s\) from the defect, a unit charge produces the normal field \(F_n=kz/(\epsilon s^3)\), where \(\epsilon\) belongs to the oxide. The induced surface charge adds \(-y\) on the oxide side and \(+y\) on the silicon side, with \(y=2\pi k\) times its density. Continuity requires \(\epsilon(F_n-y)=\epsilon_{\rm Si}(F_n+y)\), so \(y=-rF_n\) with \(r=(\epsilon_{\rm Si}-\epsilon)/(\epsilon_{\rm Si}+\epsilon)\). With \(t\) the in-plane radius and \(s^2=t^2+z^2\), half the potential at the defect is

\[
U_{\rm Si}(\epsilon)=\frac12\int_0^\infty\frac{y\,t\,dt}{s}=-\frac{rkz}{2\epsilon}\int_0^\infty\frac{t\,dt}{(t^2+z^2)^2}=-\frac{rk}{4\epsilon z}.
\]

The linear identity then gives a shift \(\Delta q^2U_{\rm Si}(\epsilon_\infty)+2q\Delta q\,U_{\rm Si}(\epsilon_0)\). At \(z=1\) nm it is \(-0.020\) eV for \(+1\to0\) and \(-0.204\) eV for \(+1\to+2\). This is a physical shift, to be added to the bulk result. It assumes a sharp, flat interface, silicon without free carriers, and a gate electrode much farther from the defect than \(z\). In a thin gate oxide, the gate and the carriers in the silicon change the image terms. If the silicon screens like a metal on both time scales, \(r=1\) in both terms and the shift for \(+1\to0\) becomes \(+0.021\) eV. Carriers in silicon need not be that fast: their plasma energy is about 0.07 eV at \(10^{19}\) cm\(^{-3}\), comparable to the vibrations of the oxide. If they screen the initial charge fully but do not follow the transition, \(r=1\) enters the static term only and the shift is \(+0.073\) eV. A gate bias also shifts the transition directly: a field of 1 MV/cm changes the energy of a unit charge by 0.1 eV over 1 nm.

**Linear response.** At a distance of half the main cell's side, the field of an isolated \(+1\) charge is \(k/[\epsilon_0(L/2)^2]\), or 13.4 MV/cm, above a rough breakdown field of 10 MV/cm. Breakdown is not a measure of lattice nonlinearity, however. At this field the ionic polarisation is \((\epsilon_0-\epsilon_\infty)F/(4\pi k)\). With a rough Born charge of 4 for silicon, it corresponds to an average shift of silicon against oxygen of between 0.001 and 0.002 nm, about 1% of the bond length. The field, and with it any nonlinearity, grows towards the defect. In the periodic cell the images cancel the normal field on the cell faces, so the ions there are displaced differently. The model cannot say how far nonlinearity would move the correction; larger cells of the real material can.

**Temperature.** Vibrations spread the transition energy. Take one effective mode with energy \(\tfrac12\hbar\omega(p^2+x^2)\) and a gap that varies as \(gx\). The reorganisation energy is \(\lambda=g^2/(2\hbar\omega)\), and \(\langle x^2\rangle=\tfrac12\coth(\hbar\omega/2k_BT)\), so the variance is \(g^2\langle x^2\rangle=\lambda\hbar\omega\coth(\hbar\omega/2k_BT)\). With the model's \(\lambda=0.825\) eV, an illustrative \(\hbar\omega=0.06\) eV and 125 °C, the standard deviation is 0.27 eV. This \(\lambda\) follows from the chosen Gaussian width and is not that of a real trap: it falls to 0.75 eV for a width of 0.105 nm and to 0.58 eV for 0.14 nm. In SiO\(_2\) the stretching vibrations near 0.15 eV also couple to the charge; if they alone did so, the same formula would give 0.36 eV. Linear coupling broadens the line without moving its mean.

The correction fails if the trapped charge spreads over the cell, since \(q\) is then no longer a localised charge. It also needs replacing when the cell itself contains the interface: there \(C/\epsilon_\infty\) and \(C/\epsilon_0\) give way to the differences in \(U_\infty\) and \(U_0\) between the isolated and periodic layered systems. The values of the lattice model and of the worked example are in the numerical output below.

## Computed results

```
eps_inf, eps_0, eps_Si (rough inputs): 2.2, 3.9, 11.7
site spacing: 0.35 nm; Gaussian width: 0.0875 nm
Coulomb constant e^2/(4 pi eps_vac): 1.43996 eV nm
Madelung constant: 2.837297
measured eps_inf, eps_0: 2.2000, 3.9000
q_pol for q=+1, formula: -0.43590 e
q_pol measured, dressed ions: -0.43590 e
charge from bare ionic dipoles: -0.57368 e
main cell side L: 1.05 nm; scale C: 1.9455 eV
initial-state correction, q=+1: 0.4989 eV
+1->+0 final-state correction: 0.3855 eV
+1->+0 vertical correction: -0.1134 eV
+1->+0 shortcut, static only: -0.4989 eV
+1->+0 shortcut, electronic only: -0.8843 eV
+1->+0 shortcut, state by state: -0.4989 eV
+1->+0 1/L factor: lattice -0.05859, formula -0.05828
+1->+0 infinite-cell model energy: -0.9940 eV
+1->+0 L=1.05 nm: raw error 0.0538 eV, corrected error -0.0596 eV
+1->+0 L=1.40 nm: raw error 0.0452 eV, corrected error -0.0398 eV
+1->+0 L=2.10 nm: raw error 0.0430 eV, corrected error -0.0137 eV
+1->+0 L=2.80 nm: raw error 0.0368 eV, corrected error -0.0057 eV
+1->+2 final-state correction: 2.3809 eV
+1->+2 vertical correction: 1.8820 eV
+1->+2 shortcut, static only: 1.4966 eV
+1->+2 shortcut, electronic only: 2.6530 eV
+1->+2 shortcut, state by state: 3.0385 eV
+1->+2 1/L factor: lattice 0.96772, formula 0.96737
+1->+2 infinite-cell model energy: 6.2815 eV
+1->+2 L=1.05 nm: raw error -1.7527 eV, corrected error 0.1293 eV
+1->+2 L=1.40 nm: raw error -1.3332 eV, corrected error 0.0783 eV
+1->+2 L=2.10 nm: raw error -0.9142 eV, corrected error 0.0269 eV
+1->+2 L=2.80 nm: raw error -0.6943 eV, corrected error 0.0114 eV
neutral frozen state 1/L factor: lattice 0.19799, formula 0.19814
decay power of remainder, +1->+2: 3.097
+1->+0 change for +5% eps_inf: -0.0421 eV; +5% eps_0: 0.0475 eV
+1->+0 shift by Si at 1.0 nm: -0.0195 eV
+1->+2 change for +5% eps_inf: -0.0421 eV; +5% eps_0: -0.0475 eV
+1->+2 shift by Si at 1.0 nm: -0.2041 eV
field of isolated +1 at L/2: 13.4 MV/cm (rough breakdown: 10 MV/cm)
model reorganisation energy: 0.8249 eV
phonon energy (rough input): 0.06 eV; temperature: 398.15 K
line width (standard deviation): 0.2652 eV
```
